**Urbach tail of a lattice exciton with frozen thermal disorder**

The program studies a Frenkel exciton on a square lattice whose site energies are Gaussian with variance $D^2=E_{LR}\hbar\omega\coth(\hbar\omega/2kT)$, where $E_{LR}$ is the site relaxation energy and $\hbar\omega$ the phonon energy. To leading order the tail slope is $\sigma/kT$ with $\sigma=\sigma_0(2kT/\hbar\omega)\tanh(\hbar\omega/2kT)$. It asserts that the summed thermal oscillator density is the expected Gaussian, that the optimal well costs less than a set of rival wells, and that the simulated slope at weak disorder agrees within 3% with the one derived from that well. It also asserts agreement between reweighted and direct sampling, and that the simulated $\sigma$ lies within 20% of the tanh law at 50, 100, 200 and 300 K. The output shows a largest deviation of 13%, with $\sigma$ falling from 1.08 at 300 K to 0.48 at 50 K. A separate condition for moving phonons and a fixed exciton shape is asserted against diagonalized displaced-oscillator spectra. With the value $\sigma_0=0.98$ fitted to the frozen-lattice simulation, which includes prefactor effects, it gives $\sigma$ near 0.98 at all four temperatures. With the leading-order $\sigma_0=0.835$ of the optimal well it gives about 0.84 at 300 K and 0.9 at 50 K. In neither case does $\sigma$ fall on cooling, so the frozen-lattice law is not reliable at the cold end.

## Verification by program

```python
# Result under test: for a Frenkel exciton on a square lattice with frozen
# Gaussian site disorder of variance D^2 = E_LR*w*coth(w/2kT), the absorption
# tail is nearly exp(-sigma*(E0-E)/kT) over a finite window, with
# sigma = sigma0*(2kT/w)*tanh(w/2kT).
# Symbols: t hopping, E_LR site relaxation energy, w phonon energy,
# depth = energy below the band bottom -4t, cost S = sum(v^2)/2 of a well v,
# lambda = dS/d(depth). Lattice work is done in units of t.
# The program also sizes the error made by freezing the phonons.
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq

rng = np.random.default_rng(2024)
kB = k / e                      # eV/K
t, E_LR, w = 0.1, 0.4, 0.015    # eV
temperatures = [50.0, 100.0, 200.0, 300.0]


def hopping_matrix(L):
    ring = np.zeros((L, L))
    for i in range(L):
        ring[i, (i + 1) % L] = ring[(i + 1) % L, i] = -1.0
    return np.kron(ring, np.eye(L)) + np.kron(np.eye(L), ring)


def optimal_well(depth, L):
    """Return lambda, cost S and well depth profile phi^2 (units of t)."""
    c = np.cos(2 * np.pi * np.arange(L) / L)
    gap = 4 + depth - 2 * (c[:, None] + c[None, :])
    phi = np.zeros((L, L))
    phi[0, 0] = np.sqrt(4 + depth)
    for _ in range(3000):
        cube = phi**3
        kinetic = np.fft.ifft2(gap * np.fft.fft2(phi)).real
        ratio = np.sum(phi * kinetic) / np.sum(phi * cube)
        new = ratio**1.5 * np.fft.ifft2(np.fft.fft2(cube) / gap).real
        change = np.max(np.abs(new - phi))
        phi = new
        if change < 1e-11:
            return np.sum(phi**2), 0.5 * np.sum(phi**4), phi**2
    raise RuntimeError("optimal well did not converge")


def absorption_samples(D, L, count, depths, centre, plain_share):
    """Weighted samples of A(E); uniform disorder is integrated exactly."""
    n = L * L
    hop = hopping_matrix(L)
    well = -optimal_well(centre, L)[2]
    well = well - well.mean()
    wells = np.array([np.roll(well, (i, j), (0, 1)).ravel()
                      for i in range(L) for j in range(L)])
    half_norm = 0.5 * np.sum(well**2)
    energies = -4 - np.asarray(depths)
    kernel = D / np.sqrt(n)
    parts = []
    for start in range(0, count, 250):
        m = min(250, count - start)
        u = D * rng.standard_normal((m, n))
        u -= u.mean(axis=1, keepdims=True)
        tilted = rng.random(m) >= plain_share
        u[tilted] += well.ravel()
        density_ratio = np.exp((u @ wells.T - half_norm) / D**2).mean(axis=1)
        weight = 1 / (plain_share + (1 - plain_share) * density_ratio)
        val, vec = np.linalg.eigh(hop + u[:, :, None] * np.eye(n))
        strength = vec.sum(axis=1)**2 / n
        z = (energies - val[:, :, None]) / kernel
        line = np.exp(-0.5 * z**2) / (kernel * np.sqrt(2 * np.pi))
        parts.append(weight[:, None] * np.einsum("mn,mng->mg", strength, line))
    return np.concatenate(parts)


def fit_tail(samples, depths):
    """Slope, jackknife error, rms departure from a line, fitted fall of ln A."""
    def line_fit(a):
        return np.polyfit(depths, np.log(a.mean(axis=0)), 1)
    fit = line_fit(samples)
    blocks = np.array_split(np.arange(len(samples)), 10)
    jack = np.array([-line_fit(np.delete(samples, b, axis=0))[0]
                     for b in blocks])
    error = np.sqrt(0.9 * np.sum((jack - jack.mean())**2))
    rest = np.log(samples.mean(axis=0)) - np.polyval(fit, depths)
    return (-fit[0], error, np.sqrt(np.mean(rest**2)),
            -fit[0] * (depths[-1] - depths[0]))


def disorder_width(T):
    return np.sqrt(E_LR * w / np.tanh(w / (2 * kB * T)))


# Thermal oscillator density: explicit sum over number states.
x = np.linspace(-6, 6, 241)
beta_w = w / (kB * 300.0)
previous, current = np.zeros_like(x), np.pi**-0.25 * np.exp(-x**2 / 2)
density = np.zeros_like(x)
for number in range(90):
    density += (1 - np.exp(-beta_w)) * np.exp(-beta_w * number) * current**2
    previous, current = current, (np.sqrt(2 / (number + 1)) * x * current
                                  - np.sqrt(number / (number + 1)) * previous)
variance = 0.5 / np.tanh(beta_w / 2)
gaussian = np.exp(-x**2 / (2 * variance)) / np.sqrt(2 * np.pi * variance)
assert np.max(np.abs(density - gaussian)) < 1e-9

# Optimal well: eigenvalue, derivative of the cost, and rival wells.
L, centre = 8, 2.5
lam, cost, profile = optimal_well(centre, L)
hop8 = hopping_matrix(L)
lowest = np.linalg.eigvalsh(hop8 - np.diag(profile.ravel()))[0]
assert abs(lowest + 4 + centre) < 1e-8
h = 1e-3
derivative = (optimal_well(centre + h, L)[1]
              - optimal_well(centre - h, L)[1]) / (2 * h)
assert abs(derivative / lam - 1) < 1e-5
rivals = []
for sites in ([(0, 0)], [(0, 0), (0, 1)], [(0, 0), (0, 1), (1, 0), (1, 1)]):
    shape = np.zeros((L, L))
    for site in sites:
        shape[site] = 1.0
    rivals.append(shape)
for _ in range(12):
    rivals.append(profile + 0.2 * rng.standard_normal((L, L)))
for shape in rivals:
    g = shape.ravel() / shape.max()
    size = brentq(lambda a: np.linalg.eigvalsh(hop8 - np.diag(a * g))[0]
                  + 4 + centre, 0, 100)
    assert 0.5 * size**2 * np.sum(g**2) > cost

# The slope lambda has a minimum inside the scanned range.
scan = np.arange(0.2, 4.01, 0.1)
scan_lambda = np.array([optimal_well(d, 20)[0] for d in scan])
best = int(np.argmin(scan_lambda))
assert 0 < best < len(scan) - 1

# Weak disorder: the simulated slope must approach lambda/D^2.
weak_D = 0.35
weak_depths = np.linspace(centre - 0.25, centre + 0.25, 11)
weak = fit_tail(absorption_samples(weak_D, L, 1200, weak_depths, centre, 0.2),
                weak_depths)
weak_lambda = weak[0] * weak_D**2
assert abs(weak_lambda / lam - 1) < 0.03   # prefactor is of order D^2

# Simulation at the chosen temperatures.
depths = np.linspace(1.8, 3.2, 15)
window_lambda = np.polyfit(depths, [optimal_well(d, L)[1] for d in depths], 1)[0]
results, stored = [], None
for T in temperatures:
    D = disorder_width(T) / t
    stored = absorption_samples(D, L, 1500, depths, centre, 0.2)
    results.append(fit_tail(stored, depths))
slopes = np.array([r[0] for r in results]) / t          # 1/eV
errors = np.array([r[1] for r in results]) / t
kT = kB * np.array(temperatures)
widths = np.array([disorder_width(T) for T in temperatures])
sigma = slopes * kT
sigma0 = np.mean(slopes * widths**2 / (2 * E_LR))
law = sigma0 * (2 * kT / w) * np.tanh(w / (2 * kT))
# The law is the leading order; prefactors of A(E) change it at finite D.
assert np.max(np.abs(sigma / law - 1)) < 0.2
assert sigma[0] / sigma[-1] < 0.8          # a constant sigma is ruled out
for r in results:
    assert r[2] < 0.05 * r[3]              # nearly straight in the window

# Direct sampling and a larger lattice at the highest temperature.
D_hot = widths[-1] / t
plain = absorption_samples(D_hot, L, 3000, depths[:1], centre, 1.0)[:, 0]
tilted_value = stored[:, 0].mean()
plain_error = plain.std() / np.sqrt(len(plain))
tilted_error = stored[:, 0].std() / np.sqrt(len(stored))
assert abs(plain.mean() - tilted_value) < 5 * np.hypot(plain_error, tilted_error)
large = fit_tail(absorption_samples(D_hot, 11, 600, depths, centre, 0.2), depths)
size_shift = large[0] / results[-1][0] - 1
assert abs(size_shift) < 0.15              # statistical noise of both runs


# Moving phonons, exciton of fixed shape: y = slope * phonon energy.
def dynamic_y(ratio, phonon_over_kT):
    n = 1 / np.expm1(phonon_over_kT)
    return brentq(lambda y: 1 + n * np.exp(y) - (n + 1) * np.exp(-y) - ratio,
                  0, 60)


size = 300
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
coupling = np.sqrt(2 * E_LR / w)
excited = np.diag(np.arange(size) * 1.0) + coupling * (ladder + ladder.T) / np.sqrt(2)
overlap = np.linalg.eigh(excited)[1]


def line_weight(p, phonon_over_kT):
    first = np.arange(max(0, -p), 91)
    return np.sum(np.exp(-phonon_over_kT * first) * overlap[first, first + p]**2)


line_index = int(round(E_LR / w * (1 - 2 * sigma0)))
line_ratio = 1 - line_index * w / E_LR
for T in (50.0, 300.0):
    b = w / (kB * T)
    spectrum_y = 0.5 * np.log(line_weight(line_index + 1, b)
                              / line_weight(line_index - 1, b))
    assert abs(spectrum_y / dynamic_y(line_ratio, b) - 1) < 0.02
dynamic_sigma = np.array([dynamic_y(2 * sigma0, w / q) * q / w for q in kT])
th2 = np.tanh(w / (2 * kT[-1]))**2
leading_error = sigma0 * (1 - 2 * sigma0 / 3) * th2
assert abs(dynamic_sigma[-1] / law[-1] - 1 - leading_error) < 0.005
assert abs(dynamic_y(2.0, w / kT[0]) * kT[0] / w - 1) < 1e-8
small_sigma0 = 0.1
cold_ratio = dynamic_y(2 * small_sigma0, 50.0) / (2 * small_sigma0)

# Relaxed (self-trapped) exciton against self-consistent iteration.
g = 2 * E_LR / t
trap_depth = brentq(lambda d: optimal_well(d, L)[0] - g, 1.5, 8)
trap_energy = optimal_well(trap_depth, L)[1] / g - trap_depth
v = np.zeros(L * L)
v[0] = -g
for _ in range(200):
    val, vec = np.linalg.eigh(hop8 + np.diag(v))
    v = -g * vec[:, 0]**2
val = np.linalg.eigvalsh(hop8 + np.diag(v))
assert abs(np.sum(v**2) / (2 * g) + val[0] + 4 - trap_energy) < 1e-6
cold_edge = max(0.0, -trap_energy) * t

print(f"hopping t = {t:.3f} eV, half band width = {4*t:.3f} eV")
print(f"relaxation energy E_LR = {E_LR:.3f} eV, phonon energy = {w:.4f} eV")
print(f"lattice {L} x {L} sites, 1500 samples per temperature")
print(f"fit window: {depths[0]*t:.3f} to {depths[-1]*t:.3f} eV below band bottom")
print(f"smallest lambda = {scan_lambda[best]*t:.4f} eV at depth {scan[best]*t:.3f} eV")
print(f"lambda at depth {scan[0]*t:.3f} eV = {scan_lambda[0]*t:.4f} eV")
print(f"lambda at depth {scan[-1]*t:.3f} eV = {scan_lambda[-1]*t:.4f} eV")
print(f"lambda at depth {centre*t:.3f} eV = {lam*t:.4f} eV")
print(f"weak-disorder test: D = {weak_D*t:.4f} eV")
print(f"  slope*D^2 = {weak_lambda*t:.4f} +- {weak[1]*weak_D**2*t:.4f} eV")
print(f"mean lambda in fit window = {window_lambda*t:.4f} eV")
print(f"leading-order sigma0 = {window_lambda*t/(2*E_LR):.3f} (no unit)")
print(f"sigma0 from simulation = {sigma0:.3f} (no unit)")
for i, T in enumerate(temperatures):
    print(f"T = {T:.0f} K: kT = {kT[i]:.5f} eV, D = {widths[i]:.4f} eV")
    print(f"  slope = {slopes[i]:.2f} +- {errors[i]:.2f} per eV")
    print(f"  sigma: simulation {sigma[i]:.3f}, tanh law {law[i]:.3f} (no unit)")
    print(f"  fall of A = {results[i][3]/np.log(10):.2f} decades,"
          f" rms of ln A about line = {results[i][2]:.3f}")
    print(f"  sigma with moving phonons (fixed shape) = {dynamic_sigma[i]:.3f}")
print(f"largest deviation of simulation from law = "
      f"{100*np.max(np.abs(sigma/law-1)):.1f} %")
print(f"A at {depths[0]*t:.3f} eV depth, {temperatures[-1]:.0f} K:")
print(f"  direct = {plain.mean()/t:.4f} +- {plain_error/t:.4f} per eV")
print(f"  reweighted = {tilted_value/t:.4f} +- {tilted_error/t:.4f} per eV")
print(f"slope shift, 11 x 11 against 8 x 8 sites = {100*size_shift:.1f} %")
print(f"  statistical error of the 11 x 11 slope = {100*large[1]/large[0]:.1f} %")
print(f"leading static error at {temperatures[-1]:.0f} K = {100*leading_error:.1f} %")
print(f"cold limit, sigma0 = {small_sigma0:.1f}: moving/static slope = {cold_ratio:.3f}")
print(f"relaxed exciton energy from band bottom = {trap_energy*t:.4f} eV")
print(f"zero-temperature edge lies {cold_edge:.4f} eV below band bottom")
print("verified")
```

Output:

```
hopping t = 0.100 eV, half band width = 0.400 eV
relaxation energy E_LR = 0.400 eV, phonon energy = 0.0150 eV
lattice 8 x 8 sites, 1500 samples per temperature
fit window: 0.180 to 0.320 eV below band bottom
smallest lambda = 0.5701 eV at depth 0.100 eV
lambda at depth 0.020 eV = 1.0497 eV
lambda at depth 0.400 eV = 0.8075 eV
lambda at depth 0.250 eV = 0.6673 eV
weak-disorder test: D = 0.0350 eV
  slope*D^2 = 0.6758 +- 0.0032 eV
mean lambda in fit window = 0.6680 eV
leading-order sigma0 = 0.835 (no unit)
sigma0 from simulation = 0.978 (no unit)
T = 50 K: kT = 0.00431 eV, D = 0.0799 eV
  slope = 112.05 +- 0.43 per eV
  sigma: simulation 0.483, tanh law 0.529 (no unit)
  fall of A = 6.81 decades, rms of ln A about line = 0.081
  sigma with moving phonons (fixed shape) = 0.988
T = 100 K: kT = 0.00862 eV, D = 0.0925 eV
  slope = 84.52 +- 0.71 per eV
  sigma: simulation 0.728, tanh law 0.789 (no unit)
  fall of A = 5.14 decades, rms of ln A about line = 0.061
  sigma with moving phonons (fixed shape) = 0.982
T = 200 K: kT = 0.01723 eV, D = 0.1210 eV
  slope = 55.23 +- 1.04 per eV
  sigma: simulation 0.952, tanh law 0.921 (no unit)
  fall of A = 3.36 decades, rms of ln A about line = 0.029
  sigma with moving phonons (fixed shape) = 0.980
T = 300 K: kT = 0.02585 eV, D = 0.1458 eV
  slope = 41.60 +- 0.85 per eV
  sigma: simulation 1.075, tanh law 0.952 (no unit)
  fall of A = 2.53 decades, rms of ln A about line = 0.059
  sigma with moving phonons (fixed shape) = 0.979
largest deviation of simulation from law = 13.0 %
A at 0.180 eV depth, 300 K:
  direct = 0.1894 +- 0.0107 per eV
  reweighted = 0.1770 +- 0.0108 per eV
slope shift, 11 x 11 against 8 x 8 sites = 2.2 %
  statistical error of the 11 x 11 slope = 2.5 %
leading static error at 300 K = 2.7 %
cold limit, sigma0 = 0.1: moving/static slope = 1.116
relaxed exciton energy from band bottom = -0.0532 eV
zero-temperature edge lies 0.0532 eV below band bottom
verified
```
